**Interaction, deformation and binding energy of F₃B–NH₃**

The program evaluates $E_{\rm bind}=E_{\rm int}+E_{\rm def}$, where $E_{\rm int}$ is the counterpoise-corrected interaction energy at the complex geometry and $E_{\rm def}$ is the cost of deforming the relaxed free molecules. BSSE denotes the basis set superposition error. The program asserts that separating the whole system to 200 Å costs the uncorrected interaction energy with frozen shapes and the uncorrected binding energy with relaxed shapes. It also asserts that the HF deformation energies and BSSE are positive, that the HF BSSE falls in the larger basis, and that the slopes of interaction and deformation energy with BF₃ angle cancel. Further assertions compare the relative-motion formula with a two-body mode problem, the NH₃ partition functions with sums over levels, and the density-fitted NH₃ energies with conventional integrals. At HF/6-31G* the output gives $E_{\rm int}=-1.747$ eV, $E_{\rm def}=1.062$ eV and $E_{\rm bind}=-0.685$ eV. In the ideal-gas model at 1 Torr, using $E_{\rm int}$ in place of $E_{\rm bind}$ moves the temperature of zero free-energy change from about 260 K to about 770 K.

## Check in Python

```python
# Result under test: binding energy = counterpoise interaction energy + deformation energy.
# E_int : complex minus fragments, all at the complex geometry and in the complex basis.
# E_def : each fragment at its complex geometry minus its relaxed energy, own basis.
# BSSE  : lowering of fragment energies by the partner's basis functions.
# System: BF3 + NH3 -> F3B-NH3, staggered C3v; lengths in angstrom, energies in hartree
# inside the program and eV in the output. Negative E_int or E_bind means attraction.
import numpy as np
from scipy import constants as sc
from scipy.linalg import block_diag, eigh
from scipy.optimize import brentq
from scipy.spatial.transform import Rotation
from pyscf import gto, scf, mp, lib
from pyscf.data import elements

lib.num_threads(1)
EV = sc.physical_constants['Hartree energy in eV'][0]
BOHR = sc.physical_constants['Bohr radius'][0] * 1e10
AMU = sc.physical_constants['atomic mass constant'][0]
KJMOL = sc.e * sc.N_A / 1000
SMALL, LARGE = '6-31g*', '6-311+g*'
BF3, NH3 = ['B', 'F', 'F', 'F'], ['N', 'H', 'H', 'H']
MASS = {'B': elements.MASSES[5], 'F': elements.MASSES[9],
        'N': elements.MASSES[7], 'H': elements.MASSES[1]}


def solve(symbols, xyz, basis=SMALL, dm0=None):
    mol = gto.M(atom=[(s, tuple(x)) for s, x in zip(symbols, xyz)],
                basis=basis, unit='Angstrom', verbose=0)
    mf = scf.RHF(mol).density_fit(auxbasis='cc-pvdz-jkfit')
    mf.conv_tol = 1e-10
    mf.kernel(dm0)
    assert mf.converged
    return mf


def pyramid(length, angle, phase):
    phi = phase + np.arange(3) * 2 * np.pi / 3
    return length * np.column_stack((np.sin(angle) * np.cos(phi),
                                     np.sin(angle) * np.sin(phi),
                                     np.full(3, np.cos(angle))))


def bf3_shape(length, angle):
    return np.vstack((np.zeros(3), pyramid(length, angle, 0.0)))


def nh3_shape(length, angle, height=0.0):
    # angle is measured from the N->B direction, which is -z
    xyz = np.vstack((np.zeros(3), pyramid(length, np.pi - angle, np.pi / 3)))
    return xyz + [0, 0, height]


def complex_shape(p):
    return np.vstack((bf3_shape(p[1], p[2]), nh3_shape(p[3], p[4], p[0])))


def relax(symbols, build, start, curvature):
    """Quasi-Newton search in symmetry coordinates with analytic forces."""
    p, hess = np.array(start, float), np.diag(curvature).astype(float)
    dm, old_grad, step = None, None, None
    for _ in range(20):
        mf = solve(symbols, build(p), dm0=dm)
        dm = mf.make_rdm1()
        force = mf.nuc_grad_method().kernel() / BOHR
        grad = np.array([np.sum(force * (build(p + d) - build(p - d))) / 2e-4
                         for d in 1e-4 * np.eye(len(p))])
        if old_grad is not None:
            y, hs = grad - old_grad, hess @ step
            if y @ step > 0:
                hess += np.outer(y, y) / (y @ step) - np.outer(hs, hs) / (step @ hs)
        if np.max(np.abs(grad)) < 3e-4:
            return p, mf
        step = -np.linalg.solve(hess, grad)
        step *= min(1.0, 0.15 / np.max(np.abs(step)))
        p, old_grad = p + step, grad
    raise RuntimeError('geometry search did not converge')


def mp2_correlation(mf):
    nocc = mf.mol.nelectron // 2
    occ, vir = mf.mo_coeff[:, :nocc], mf.mo_coeff[:, nocc:]
    parts = [np.matmul(np.matmul(occ.T, lib.unpack_tril(np.asarray(b))), vir)
             for b in mf.with_df.loop()]
    fit = np.concatenate(parts)
    nvir = vir.shape[1]
    fit = fit.reshape(fit.shape[0], -1)
    g = (fit.T @ fit).reshape(nocc, nvir, nocc, nvir)
    gap = mf.mo_energy[:nocc, None] - mf.mo_energy[None, nocc:]
    denom = gap[:, :, None, None] + gap[None, None, :, :]
    return np.sum(g * (2 * g - g.transpose(0, 3, 2, 1)) / denom)


# Relaxed structures
p_ab, mf_ab = relax(BF3 + NH3, complex_shape,
                    [1.69, 1.355, np.radians(104), 1.005, np.radians(110.5)],
                    [0.45, 4.8, 1.2, 5.3, 0.5])
p_a, mf_a = relax(BF3, lambda p: bf3_shape(p[0], np.pi / 2), [1.30], [5.5])
p_b, mf_b = relax(NH3, lambda p: nh3_shape(p[0], p[1]),
                  [1.0, np.radians(111.6)], [5.3, 0.4])
xyz = complex_shape(p_ab)
xyz_a, xyz_b = xyz[:4], xyz[4:]
rel_a, rel_b = bf3_shape(p_a[0], np.pi / 2), nh3_shape(*p_b)
dm_ab, e_ab = mf_ab.make_rdm1(), mf_ab.e_tot


def budget(basis):
    """Each entry is an array: HF value, MP2 value."""
    ghost = lambda names: ['GHOST-' + s for s in names]
    jobs = {'AB': (BF3 + NH3, xyz), 'A_ab': (BF3 + ghost(NH3), xyz),
            'B_ab': (ghost(BF3) + NH3, xyz), 'A_c': (BF3, xyz_a),
            'B_c': (NH3, xyz_b), 'A_r': (BF3, rel_a), 'B_r': (NH3, rel_b)}
    e = {}
    for name, (symbols, coords) in jobs.items():
        mf = solve(symbols, coords, basis)
        e[name] = np.array([mf.e_tot, mf.e_tot + mp2_correlation(mf)])
    out = {'int': e['AB'] - e['A_ab'] - e['B_ab'],
           'raw_int': e['AB'] - e['A_c'] - e['B_c'],
           'raw_bind': e['AB'] - e['A_r'] - e['B_r'],
           'def_a': e['A_c'] - e['A_r'], 'def_b': e['B_c'] - e['B_r'],
           'bsse_a': e['A_c'] - e['A_ab'], 'bsse_b': e['B_c'] - e['B_ab']}
    out['def'] = out['def_a'] + out['def_b']
    out['bsse'] = out['bsse_a'] + out['bsse_b']
    out['bind'] = out['int'] + out['def']
    return {k: v * EV for k, v in out.items()}


small, large = budget(SMALL), budget(LARGE)
for b in (small, large):
    assert b['def_a'][0] > 0 and b['def_b'][0] > 0
    assert b['bsse_a'][0] > 0 and b['bsse_b'][0] > 0
assert large['bsse'][0] < small['bsse'][0]
assert abs(large['def'][0] - small['def'][0]) < 0.2 * small['def'][0]

# Pull the supermolecule apart: frozen shapes, then relaxed shapes
apart = np.array([0, 0, 200.0])
far_frozen = solve(BF3 + NH3, np.vstack((xyz_a, xyz_b + apart))).e_tot
far_relaxed = solve(BF3 + NH3, np.vstack((rel_a, rel_b + apart))).e_tot
cost_frozen, cost_relaxed = (far_frozen - e_ab) * EV, (far_relaxed - e_ab) * EV
assert abs(cost_frozen + small['raw_int'][0]) < 5e-4
assert abs(cost_relaxed + small['raw_bind'][0]) < 5e-4

# Force balance on the BF3 bending angle, by central energy differences
h = 0.02
shift = np.array([0, 0, h, 0, 0])
pair = [solve(BF3 + NH3, complex_shape(p_ab + s * shift), dm0=dm_ab).e_tot
        for s in (1, -1)]
lone = [solve(BF3, bf3_shape(p_ab[1], p_ab[2] + s * h)).e_tot for s in (1, -1)]
slope_def = (lone[0] - lone[1]) / (2 * h)
slope_int = ((pair[0] - lone[0]) - (pair[1] - lone[1])) / (2 * h)
assert slope_def > 0 and abs(slope_def + slope_int) < 2e-3

# Undeformed molecules at the same B-N distance; bending without stretching
e_rigid = solve(BF3 + NH3, np.vstack((rel_a, rel_b + [0, 0, p_ab[0]]))).e_tot
rigid_int = (e_rigid - mf_a.e_tot - mf_b.e_tot) * EV
gain = rigid_int - small['raw_int'][0]
assert gain > small['def'][0]
bend = (solve(BF3, bf3_shape(p_a[0], p_ab[2])).e_tot - mf_a.e_tot) * EV

# Conventional integrals and library MP2 check the density-fitted energies
mol = gto.M(atom=[(s, tuple(x)) for s, x in zip(NH3, rel_b)], basis=SMALL, verbose=0)
plain = scf.RHF(mol).run(conv_tol=1e-10)
assert abs(plain.e_tot - mf_b.e_tot) < 5e-4
assert abs(mp.MP2(plain).run().e_corr - mp2_correlation(mf_b)) < 1e-3


# Six intermolecular modes: NH3 moves rigidly relative to rigid BF3
def moved(translation, rotation):
    centre = xyz_b[0]
    new = Rotation.from_rotvec(rotation).apply(xyz_b - centre) + centre
    new = new + np.array(translation) * BOHR
    return solve(BF3 + NH3, np.vstack((xyz_a, new)), dm0=dm_ab).e_tot - e_ab


def rigid_mass(symbols, coords):
    r = (coords - xyz_b[0]) / BOHR
    m = np.array([MASS[s] for s in symbols]) * AMU / sc.m_e
    ex, ey, ez = np.eye(3)
    fields = [np.tile(ez, (4, 1)), np.cross(ez, r), np.tile(ey, (4, 1)), np.cross(ex, r)]
    return np.array([[np.sum(m[:, None] * u * v) for v in fields] for u in fields])


s, o = 0.04, [0, 0, 0]
k_stretch = (moved([0, 0, s], o) + moved([0, 0, -s], o)) / s**2
k_twist = 2 * moved(o, [0, 0, s]) / s**2       # mirror symmetry: even in s
v_y, v_r = moved([0, s, 0], o), moved(o, [s, 0, 0])
v_yr = moved([0, s, 0], [s, 0, 0])
cross = (v_yr - v_y - v_r) / s**2
blocks = [([0], 1, np.array([[k_stretch]])), ([1], 1, np.array([[k_twist]])),
          ([2, 3], 2, np.array([[2 * v_y / s**2, cross], [cross, 2 * v_r / s**2]]))]
m_a, m_b = rigid_mass(BF3, xyz_a), rigid_mass(NH3, xyz_b)
quanta = []
for idx, degeneracy, k in blocks:
    ma, mb = m_a[np.ix_(idx, idx)], m_b[np.ix_(idx, idx)]
    w2 = np.sort(np.linalg.eigvals((np.linalg.inv(ma) + np.linalg.inv(mb)) @ k).real)
    both = eigh(np.block([[k, -k], [-k, k]]), block_diag(ma, mb), eigvals_only=True)
    assert np.all(w2 > 0) and np.allclose(w2, both[-len(idx):], rtol=1e-5)
    quanta += list(np.repeat(np.sqrt(w2) * EV, degeneracy))
quanta = np.array(quanta)
zpe = quanta.sum() / 2


# Ideal-gas translation and rigid rotation
def moments(symbols, coords):
    m = np.array([MASS[x] for x in symbols]) * AMU
    r = (coords - m @ coords / m.sum()) * 1e-10
    tensor = np.sum(m * np.sum(r**2, axis=1)) * np.eye(3) - (r.T * m) @ r
    return m.sum(), np.linalg.eigvalsh(tensor)


def q_rot(inertia, sigma, T):
    return np.sqrt(np.pi * np.prod(2 * inertia * sc.k * T / sc.hbar**2)) / sigma


def q_line(mass, length, T):
    return length * np.sqrt(2 * np.pi * mass * sc.k * T) / sc.h


def external_g(symbols, coords, sigma, T, pressure):
    mass, inertia = moments(symbols, coords)
    per_molecule = q_line(mass, 1.0, T)**3 * sc.k * T / pressure
    return -sc.k * T / sc.e * np.log(per_molecule * q_rot(inertia, sigma, T))


def thermal(T, pressure=sc.torr):
    kt = sc.k * T / sc.e
    ext = (external_g(BF3 + NH3, xyz, 3, T, pressure)
           - external_g(BF3, rel_a, 6, T, pressure)
           - external_g(NH3, rel_b, 3, T, pressure))
    return ext, np.sum(quanta / 2 + kt * np.log(-np.expm1(-quanta / kt)))


def balance_temperature(energy):
    return brentq(lambda T: energy + sum(thermal(T)), 50, 8000)


T0 = 300.0
mass_b, i_b = moments(NH3, rel_b)
levels = 0.0
for j in range(60):
    kk = np.arange(-j, j + 1)
    e_j = sc.hbar**2 / 2 * (j * (j + 1) / i_b[0] + (1 / i_b[2] - 1 / i_b[0]) * kk**2)
    levels += (2 * j + 1) * np.sum(np.exp(-e_j / (sc.k * T0))) / 3
assert abs(levels / q_rot(i_b, 3, T0) - 1) < 0.03   # classical limit, light rotor
n, box = np.arange(1, 20000), 1e-8
line_sum = np.sum(np.exp(-(n * sc.h / box)**2 / (8 * mass_b * sc.k * T0)))
assert abs(line_sum / q_line(mass_b, box, T0) - 1) < 0.01   # finite-box edge term
ext0, vib0 = thermal(T0)
t_right, t_wrong = (balance_temperature(small[x][0]) for x in ('bind', 'int'))
assert t_wrong > t_right

# Output
print('Geometry level: density-fitted HF/6-31G*')
print(f'B-N distance in complex: {p_ab[0]:.3f} angstrom')
print(f'B-F: isolated {p_a[0]:.3f}, complex {p_ab[1]:.3f} angstrom')
print(f'N-B-F angle in complex: {np.degrees(p_ab[2]):.2f} deg (planar BF3: 90)')
print(f'N-H: isolated {p_b[0]:.3f}, complex {p_ab[3]:.3f} angstrom')
print(f'H-N-axis angle: isolated {np.degrees(p_b[1]):.2f}, '
      f'complex {np.degrees(p_ab[4]):.2f} deg')
for label, data in (('6-31G*', small), ('6-311+G*', large)):
    for i, method in enumerate(('HF', 'MP2')):
        print(f'{method}/{label} at HF/6-31G* geometries, eV:')
        print(f"  E_int(CP) {data['int'][i]:.3f}, E_bind(CP) {data['bind'][i]:.3f}")
        print(f"  E_def: BF3 {data['def_a'][i]:.3f}, NH3 {data['def_b'][i]:.4f}, "
              f"sum {data['def'][i]:.3f}")
        print(f"  BSSE {data['bsse'][i]:.3f}, uncorrected E_int "
              f"{data['raw_int'][i]:.3f}, E_bind {data['raw_bind'][i]:.3f}")
print('Remaining lines: HF/6-31G* unless stated')
print(f"E_int(CP) = {small['int'][0] * KJMOL:.1f} kJ/mol")
print(f"E_bind(CP) = {small['bind'][0] * KJMOL:.1f} kJ/mol")
print(f"|E_int| exceeds |E_bind| by {100 * (small['int'][0] / small['bind'][0] - 1):.1f} %")
print(f'Separation to 200 angstrom, frozen shapes: {cost_frozen:.4f} eV')
print(f'Separation to 200 angstrom, relaxed shapes: {cost_relaxed:.4f} eV')
print(f"BF3 bending at isolated B-F length: {bend:.3f} eV")
print(f"BF3 further cost of B-F length change: {small['def_a'][0] - bend:.3f} eV")
print(f'Slope of E_def with BF3 angle: {slope_def * EV * np.pi / 180:.4f} eV/deg')
print(f'Slope of uncorrected E_int: {slope_int * EV * np.pi / 180:.4f} eV/deg')
print(f'Uncorrected E_int, undeformed, same B-N: {rigid_int:.3f} eV')
print(f"Interaction gain by deformation: {gain:.3f} eV; gain/cost {gain / small['def'][0]:.2f}")
print('Rigid-fragment mode quanta: ' + ' '.join(f'{1000 * q:.1f}' for q in quanta) + ' meV')
print(f'Zero-point energy of these six modes: {zpe:.3f} eV')
print(f'At {T0:.0f} K, 1 Torr each: translation+rotation {ext0:.3f} eV')
print(f'At {T0:.0f} K: six modes including zero point {vib0:.3f} eV')
print(f"Delta G at {T0:.0f} K, 1 Torr: {small['bind'][0] + ext0 + vib0:.3f} eV")
print(f"Same with E_int wrongly used: {small['int'][0] + ext0 + vib0:.3f} eV")
print(f'Delta G = 0 at 1 Torr: with E_bind {t_right:.0f} K, with E_int {t_wrong:.0f} K')
print(f"Delta G = 0 with MP2/6-311+G* E_bind: {balance_temperature(large['bind'][1]):.0f} K")
print('all tests passed')
```

Printed output:

```
Geometry level: density-fitted HF/6-31G*
B-N distance in complex: 1.691 angstrom
B-F: isolated 1.302, complex 1.355 angstrom
N-B-F angle in complex: 103.59 deg (planar BF3: 90)
N-H: isolated 1.003, complex 1.005 angstrom
H-N-axis angle: isolated 111.67, complex 110.53 deg
HF/6-31G* at HF/6-31G* geometries, eV:
  E_int(CP) -1.747, E_bind(CP) -0.685
  E_def: BF3 1.058, NH3 0.0038, sum 1.062
  BSSE 0.217, uncorrected E_int -1.964, E_bind -0.902
MP2/6-31G* at HF/6-31G* geometries, eV:
  E_int(CP) -1.585, E_bind(CP) -0.764
  E_def: BF3 0.823, NH3 -0.0014, sum 0.821
  BSSE 0.407, uncorrected E_int -1.992, E_bind -1.171
HF/6-311+G* at HF/6-31G* geometries, eV:
  E_int(CP) -1.819, E_bind(CP) -0.754
  E_def: BF3 1.064, NH3 0.0012, sum 1.066
  BSSE 0.147, uncorrected E_int -1.966, E_bind -0.901
MP2/6-311+G* at HF/6-31G* geometries, eV:
  E_int(CP) -1.658, E_bind(CP) -0.816
  E_def: BF3 0.849, NH3 -0.0068, sum 0.842
  BSSE 0.403, uncorrected E_int -2.061, E_bind -1.219
Remaining lines: HF/6-31G* unless stated
E_int(CP) = -168.6 kJ/mol
E_bind(CP) = -66.1 kJ/mol
|E_int| exceeds |E_bind| by 155.1 %
Separation to 200 angstrom, frozen shapes: 1.9639 eV
Separation to 200 angstrom, relaxed shapes: 0.9017 eV
BF3 bending at isolated B-F length: 0.912 eV
BF3 further cost of B-F length change: 0.146 eV
Slope of E_def with BF3 angle: 0.1243 eV/deg
Slope of uncorrected E_int: -0.1242 eV/deg
Uncorrected E_int, undeformed, same B-N: 0.838 eV
Interaction gain by deformation: 2.802 eV; gain/cost 2.64
Rigid-fragment mode quanta: 58.8 19.3 37.6 37.6 111.9 111.9 meV
Zero-point energy of these six modes: 0.189 eV
At 300 K, 1 Torr each: translation+rotation 0.617 eV
At 300 K: six modes including zero point 0.155 eV
Delta G at 300 K, 1 Torr: 0.086 eV
Same with E_int wrongly used: -0.976 eV
Delta G = 0 at 1 Torr: with E_bind 259 K, with E_int 765 K
Delta G = 0 with MP2/6-311+G* E_bind: 321 K
all tests passed
```
